## Series thermal resistance of composite slabs, cylinders and spheres

### Premises and conventions

A body consists of layers stacked along one coordinate $s$. The coordinate is the distance $x$ for plane layers and the radius $r$ for coaxial cylindrical or concentric spherical layers. The following is assumed.

1. The state is steady: no temperature changes with time.
2. There is no heat source inside the layers or at the surfaces between them.
3. The temperature $T$ depends on $s$ alone. The side faces of the slab and the end planes of the cylinder are insulated.
4. Each layer obeys Fourier's law with a constant, isotropic conductivity $k>0$.
5. An interface between two solids stores no heat, and the temperature drop across it is $R''$ times the heat flux (heat rate per area). The constant $R''\ge 0$ has the unit m² K/W, and $R''=0$ describes a continuous temperature.
6. Between a solid surface and a fluid of specified temperature, the heat flux is a constant film coefficient $h>0$ times the temperature difference.

The heat rate $Q$, in watts, is counted positive toward increasing $s$. The area crossed by the heat is

$$A(s)=\begin{cases}A & \text{slab of cross-section } A,\\ 2\pi r\ell & \text{cylinder of length } \ell,\\ 4\pi r^2 & \text{sphere.}\end{cases}$$

### The heat rate is the same at every position

Take the region of one layer between the surfaces $s=a$ and $s=b>a$. Its energy changes at the rate $Q(a)-Q(b)$, because heat crosses these two surfaces only and no source is present. In the steady state this rate is zero, so

$$Q(a)=Q(b).$$

Hence $Q$ is constant within each layer. An interface stores no heat and contains no source, so $Q$ is also the same on its two sides. One number $Q$ therefore describes the whole stack. The flux $Q/A(s)$ is constant in the slab, but falls as $1/r$ in the cylinder and as $1/r^2$ in the sphere.

### Resistance of one layer

Fourier's law, multiplied by the area, reads

$$Q=-kA(s)\frac{dT}{ds}.$$

Division by $kA(s)$ and integration from $s_1$ to $s_2>s_1$, with $Q$ constant, give

$$T(s_1)-T(s_2)=Q\,R,\qquad R=\int_{s_1}^{s_2}\frac{ds}{kA(s)}.$$

This defines the thermal resistance $R$, in K/W. The three areas give three integrals.

**Slab of thickness $L$:**

$$R=\frac{1}{kA}\int_0^L dx=\frac{L}{kA}.$$

**Cylindrical shell, $r_1<r<r_2$:**

$$R=\frac{1}{2\pi k\ell}\int_{r_1}^{r_2}\frac{dr}{r}=\frac{\ln(r_2/r_1)}{2\pi k\ell}.$$

**Spherical shell, $r_1<r<r_2$:**

$$R=\frac{1}{4\pi k}\int_{r_1}^{r_2}\frac{dr}{r^2}=\frac{1}{4\pi k}\left(\frac1{r_1}-\frac1{r_2}\right).$$

If the upper limit is a general radius $r$ in place of $r_2$, the same integrals give the temperature profiles

$$T(r)=T(r_1)-\frac{Q}{2\pi k\ell}\ln\frac{r}{r_1}\quad\text{(cylinder)},$$

$$T(r)=T(r_1)-\frac{Q}{4\pi k}\left(\frac1{r_1}-\frac1r\right)\quad\text{(sphere)}.$$

### Resistance of interfaces and films

Let $A_s$ be the area of the surface in question. At an interface the flux is $Q/A_s$, so by premise 5 the temperature drop is

$$\Delta T=R''\frac{Q}{A_s},\qquad R_{\text{interface}}=\frac{R''}{A_s}.$$

At a surface in contact with a fluid, premise 6 gives $Q=hA_s\,\Delta T$, where $\Delta T$ is the temperature drop in the direction of positive $Q$. Thus

$$R_{\text{film}}=\frac{1}{hA_s}.$$

For curved layers, $A_s$ is evaluated at the radius of that interface or wetted surface.

### Addition in series

Number all elements (layers, interfaces and films) in the order in which the coordinate crosses them, $m=1,\dots,M$. Let $T_{m-1}$ and $T_m$ be the temperatures before and after element $m$. Each element obeys

$$T_{m-1}-T_m=Q R_m$$

with the same $Q$. In the sum over $m$ the intermediate temperatures cancel in pairs:

$$T_0-T_M=\sum_{m=1}^{M}(T_{m-1}-T_m)=Q\sum_{m=1}^{M}R_m.$$

Therefore

$$\boxed{Q=\frac{T_0-T_M}{\sum_m R_m}}$$

The temperature after element $m$ follows from the partial sum,

$$T_m=T_0-Q\sum_{i=1}^{m}R_i,$$

and each element takes the fraction $R_m/\sum_i R_i$ of the total temperature difference.

For $N$ layers with a fluid on both sides, let $h_a$ and $h_b$ be the film coefficients at the first and last surfaces. Layer $i$ has conductivity $k_i$, and interface $j$ lies between layers $j$ and $j+1$. The total resistance of a slab with layer thicknesses $L_i$ is

$$\sum_m R_m=\frac1A\left[\frac1{h_a}+\sum_{i=1}^{N}\frac{L_i}{k_i}+\sum_{j=1}^{N-1}R''_j+\frac1{h_b}\right].$$

For curved layers, let layer $i$ extend from $r_{i-1}$ to $r_i$. The cylinder has

$$\sum_m R_m=\frac1{2\pi\ell}\left[\frac1{h_ar_0}+\sum_{i=1}^{N}\frac{\ln(r_i/r_{i-1})}{k_i}+\sum_{j=1}^{N-1}\frac{R''_j}{r_j}+\frac1{h_br_N}\right],$$

and the sphere has

$$\sum_m R_m=\frac1{4\pi}\left[\frac1{h_ar_0^2}+\sum_{i=1}^{N}\frac1{k_i}\left(\frac1{r_{i-1}}-\frac1{r_i}\right)+\sum_{j=1}^{N-1}\frac{R''_j}{r_j^2}+\frac1{h_br_N^2}\right].$$

If a surface temperature is specified instead of a fluid temperature, the corresponding film term is omitted.

### A sphere or cylinder in an infinite medium

Let a sphere of radius $r_1$ and surface temperature $T_1$ be surrounded by a medium at rest with conductivity $k$. The medium is a spherical shell whose outer radius $r_2$ tends to infinity, where the temperature is $T_\infty$. Since $1/r_2\to0$,

$$R\to\frac{1}{4\pi k r_1},\qquad Q=4\pi k r_1(T_1-T_\infty).$$

An equivalent film coefficient is defined by $Q=h\,4\pi r_1^2(T_1-T_\infty)$. Comparison gives $h=k/r_1$. The Nusselt number based on the diameter $2r_1$ and on the conductivity of the medium is then

$$\mathrm{Nu}=\frac{h\,(2r_1)}{k}=2.$$

For the cylinder, $\ln(r_2/r_1)$ grows without bound as $r_2\to\infty$. Its resistance has no finite limit, and at a fixed temperature difference

$$Q=\frac{2\pi k\ell\,(T_1-T_\infty)}{\ln(r_2/r_1)}\to0.$$

The profile shows the same result: for $Q\ne0$ the term $\ln(r/r_1)$ makes $T(r)$ unbounded. Under the stated premises, a cylinder thus cannot deliver a nonzero steady heat rate to an infinite medium whose temperature tends to a finite value.

### Illustration: a silicon die under a water-cooled lid

A square silicon die of side 20 mm and thickness 0.7 mm is joined by 0.1 mm of indium solder to a copper lid of thickness 2 mm. Solder and lid have the same cross-section as the die, and all side faces are insulated. Heat enters at the face of the die remote from the solder, which is held at 350 K. Water at 300 K cools the outer face of the lid.

The conductivity of silicon is 130 W/(m K) (compiled value, Ioffe Institute, temperature not stated), taken as constant. The other parameters are assumed: conductivities of 80 W/(m K) for the solder and 400 W/(m K) for the lid, $R''=$ 2 mm² K/W for each of the two solder interfaces, and a water film coefficient of 20000 W/(m² K). The results are therefore those of a model stack.

The cross-section is $A=$ 4.00 cm². The slab formulas give the resistances below, and multiplication by $Q$ gives the temperature drops.

| Element | Formula | Resistance (K/W) | Temperature drop (K) |
|---|---|---:|---:|
| Silicon die | $L/(kA)$ | 0.0135 | 4.10 |
| Die–solder interface | $R''/A$ | 0.00500 | 1.52 |
| Indium solder | $L/(kA)$ | 0.00313 | 0.952 |
| Solder–lid interface | $R''/A$ | 0.00500 | 1.52 |
| Copper lid | $L/(kA)$ | 0.0125 | 3.81 |
| Water film | $1/(hA)$ | 0.125 | 38.1 |

The sum of the six resistances is 0.164 K/W. With the total temperature difference of 50.0 K, the heat rate is

$$Q=\frac{T_0-T_M}{\sum_m R_m}=$$ 305 W.

The water film takes the fraction 0.762 of the temperature difference, more than all other elements together. Because the other resistances are positive, no change to the die, solder, interfaces or lid can raise the heat rate above $hA(T_0-T_M)=$ 400 W while $h$, $A$ and the two end temperatures stay fixed.